# Half-occupied core levels and metal-to-oxide shifts from Janak's theorem: a numerical check

```python
"""
Result under test: for a core spin-orbital holding n electrons,
    dE/dn = eps(n)                                  (Janak)
    E(1) - E(0) = eps(1/2) + R,  R = E'''(1/2)/24 + E'''''(1/2)/1920 + ...
so half-occupied core levels give the binding energy B = E(0) - E(1) with
an error R, and a metal-to-oxide shift with the difference of two R values.
E(n): self-consistent total energy; eps(n): core eigenvalue.
Example: Mg 1s in Mg4 (metal model) and HO-Mg-OH (oxidized Mg model), LDA.
Energies are in hartree inside the program and in eV when printed.
"""
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as sc
from pyscf import gto, dft, scf

HA = sc.physical_constants['Hartree energy in eV'][0]
BOHR = sc.physical_constants['Bohr radius'][0] * 1e10      # angstrom
COULOMB = HA * BOHR                                        # e^2 in eV angstrom
XC = 'lda,vwn'

# The probed Mg has an uncontracted basis so that its core can relax.
raw = gto.basis.load('def2-svp', 'Mg')
primitives = sorted({(sh[0], p[0]) for sh in raw for p in sh[1:]})
CORE_BASIS = [[l, [expo, 1.0]] for l, expo in primitives]


class Cluster:
    """Kohn-Sham cluster with adjustable occupation of the spin-up Mg 1s."""

    def __init__(self, atoms, other_basis, ecp):
        basis = {'Mg1': CORE_BASIS}
        basis.update(other_basis)
        self.mol = gto.M(atom=atoms, basis=basis, ecp=ecp, verbose=0)
        self.grids = dft.gen_grid.Grids(self.mol)
        self.grids.atom_grid = {'Mg1': (60, 110), 'Mg2': (35, 110),
                                'O': (40, 110), 'H': (30, 110)}
        self.grids.build(with_non0tab=True)
        self.mf = dft.UKS(self.mol)
        self.mf.xc = XC
        self.mf.grids = self.grids
        self.mf.conv_tol = 1e-9
        self.mf.conv_tol_grad = 1e-5
        self.mf.max_cycle = 80
        self.mf.get_occ = self.occupations
        self.n = 1.0
        self.energy, self.eps, self.coeff, self.dm = {}, {}, {}, {}
        self.min_gap = np.inf

    def occupations(self, mo_energy=None, mo_coeff=None):
        occ = np.zeros((2, self.mol.nao_nr()))
        up, down = self.mol.nelec
        occ[0, :up] = 1.0
        occ[1, :down] = 1.0
        occ[0, 0] = self.n                 # Mg 1s is the lowest orbital
        return occ

    def solve(self, n):
        self.n = float(n)
        if self.energy:
            start = self.mf.make_rdm1(self.mf.mo_coeff, self.occupations())
        else:
            guess = np.asarray(scf.hf.init_guess_by_minao(self.mol))
            start = np.array([guess, guess]) / 2
        self.mf.kernel(dm0=start)
        assert self.mf.converged, n
        self.energy[n] = self.mf.e_tot
        self.eps[n] = self.mf.mo_energy[0][0]
        self.coeff[n] = np.array(self.mf.mo_coeff)
        self.dm[n] = np.array(self.mf.make_rdm1())
        for s in (0, 1):
            k = self.mol.nelec[s]
            gap = self.mf.mo_energy[s][k] - self.mf.mo_energy[s][k - 1]
            self.min_gap = min(self.min_gap, gap)

    def residual(self, h):
        """Midpoint error of the energy change over an interval of width h."""
        return (self.energy[0.5 + h/2] - self.energy[0.5 - h/2]
                - h * self.eps[0.5])

    def derivatives(self):
        """Third and fifth derivative of E at n = 1/2 from eigenvalues."""
        h = 0.125
        e = np.array([self.eps[0.5 + j*h] for j in (-2, -1, 0, 1, 2)])
        third = e @ np.array([-1, 16, -30, 16, -1]) / (12 * h**2)
        fifth = e @ np.array([1, -4, 6, -4, 1]) / h**4
        return third, fifth

    def xc_parts(self, dm, functional=XC, grids=None):
        _, exc, vxc = self.mf._numint.nr_uks(
            self.mol, grids or self.grids, functional, dm, hermi=1)
        return exc, vxc

    def frozen(self):
        """Midpoint error with orbitals frozen at n = 1/2: total and xc."""
        c = self.coeff[0.5]
        dms = []
        for n in (0.0, 1.0):
            self.n = n
            occ = self.occupations()
            dms.append(np.array([(c[s] * occ[s]) @ c[s].T for s in (0, 1)]))
        total = (self.mf.energy_tot(dm=dms[1]) - self.mf.energy_tot(dm=dms[0])
                 - self.eps[0.5])
        core = c[0][:, 0]
        slope = core @ self.xc_parts(self.dm[0.5])[1][0] @ core
        xc = self.xc_parts(dms[1])[0] - self.xc_parts(dms[0])[0] - slope
        return total, xc

    def pbe_change(self):
        """Change of B when PBE replaces LDA at the LDA densities."""
        d = [self.xc_parts(self.dm[n], 'pbe,pbe')[0]
             - self.xc_parts(self.dm[n])[0] for n in (0.0, 1.0)]
        return d[0] - d[1]

    def grid_change(self):
        """Change of -eps(1/2) on a finer grid at fixed density."""
        fine = dft.gen_grid.Grids(self.mol)
        fine.level = 3
        fine.build(with_non0tab=True)
        core = self.coeff[0.5][0][:, 0]
        dv = (self.xc_parts(self.dm[0.5], XC, fine)[1][0]
              - self.xc_parts(self.dm[0.5])[1][0])
        return -core @ dv @ core

    def relativity(self):
        """First-order mass-velocity plus Darwin change of B for the 1s."""
        core = self.coeff[0.5][0][:, 0]
        ao = self.mol.eval_gto('GTOval_sph_deriv2', self.grids.coords)
        lap = (ao[4] + ao[7] + ao[9]) @ core
        at_nucleus = (self.mol.eval_gto('GTOval_sph', np.zeros((1, 3)))
                      @ core)[0]
        mass = -sc.alpha**2 / 8 * np.sum(self.grids.weights * lap**2)
        darwin = sc.alpha**2 * np.pi * 12 / 2 * at_nucleus**2
        return -(mass + darwin)


# --- mathematics of the midpoint error, independent of any molecule ---
k = sp.symbols('k')
series = sp.series(sp.exp(k/2) - sp.exp(-k/2) - k, k, 0, 7).removeO()
assert series.coeff(k, 3) == sp.Rational(1, 24)
assert series.coeff(k, 5) == sp.Rational(1, 1920)
trial = lambda n: (n + mp.mpf('0.1'))**(mp.mpf(4)/3)
kernel_side = mp.quad(lambda n: min(n, 1 - n)**2 / 2 * mp.diff(trial, n, 3),
                      [0, 0.5, 1])
direct_side = trial(1) - trial(0) - mp.diff(trial, 0.5)
assert abs(kernel_side - direct_side) < 1e-8

# --- the two clusters ---
edge, mg_o, o_h = 3.2, 1.8, 0.96                            # angstrom
q = edge / np.sqrt(2)
metal = Cluster([['Mg1', (0, 0, 0)], ['Mg2', (q, q, 0)],
                 ['Mg2', (q, 0, q)], ['Mg2', (0, q, q)]],
                {'Mg2': 'lanl2dz'}, {'Mg2': 'lanl2dz'})
oxide = Cluster([['Mg1', (0, 0, 0)], ['O', (0, 0, mg_o)],
                 ['O', (0, 0, -mg_o)], ['H', (0, 0, mg_o + o_h)],
                 ['H', (0, 0, -mg_o - o_h)]],
                {'O': '6-31g*', 'H': '6-31g'}, {})

common = [1.0, 0.75, 0.625, 0.5, 0.375, 0.25, 0.0]
x, w = np.polynomial.legendre.leggauss(5)
t, w = (x + 1) / 2, w / 2                                   # n = t^2
nodes = [float(v) for v in t**2]
step = 0.01
for n in sorted(common + nodes + [0.5 + step, 0.5 - step], reverse=True):
    metal.solve(n)
for n in common:
    oxide.solve(n)

# Janak's theorem: slope of total energy against eigenvalue
slope = (metal.energy[0.5 + step] - metal.energy[0.5 - step]) / (2 * step)
assert abs(slope - metal.eps[0.5]) * HA < 0.005
# Its integral over the whole occupation range
integral = sum(wi * 2 * ti * metal.eps[n] for wi, ti, n in zip(w, t, nodes))
delta_metal = metal.energy[1.0] - metal.energy[0.0]
assert abs(integral - delta_metal) * HA < 0.05

print('Mg-Mg edge, Mg-O, O-H (A):', edge, mg_o, o_h)
print(f'Janak, metal n=1/2: dE/dn = {slope*HA:.4f} eV,'
      f' eps = {metal.eps[0.5]*HA:.4f} eV')
print(f'metal: -integral of eps = {-integral*HA:.3f} eV,'
      f' E(0)-E(1) = {-delta_metal*HA:.3f} eV')

data = {}
for name, c in (('metal', metal), ('oxide', oxide)):
    third, fifth = c.derivatives()
    R = c.residual(1.0)
    small = c.residual(0.25) * 64
    power = np.log2(abs(c.residual(0.5) / c.residual(0.25)))
    frozen_total, frozen_xc = c.frozen()
    B = c.energy[0.0] - c.energy[1.0]
    print(f'{name}: B from total energies = {B*HA:.3f} eV')
    print(f'{name}: -eps(1/2) = {-c.eps[0.5]*HA:.3f} eV')
    print(f'{name}: -eps(1) = {-c.eps[1.0]*HA:.3f} eV')
    print(f'{name}: R = {R*HA:.3f} eV')
    print(f'{name}: third derivative = {third*HA:.2f} eV,'
          f' /24 = {third*HA/24:.3f} eV')
    print(f'{name}: fifth derivative/1920 = {fifth*HA/1920:.3f} eV')
    print(f'{name}: R(h=1/4)*64 = {small*HA:.3f} eV')
    print(f'{name}: power of h from h=1/2, 1/4 = {power:.3f}')
    print(f'{name}: frozen-orbital (xc) part of R = {frozen_xc*HA:.3f} eV')
    print(f'{name}: relaxation part of R = {(R-frozen_xc)*HA:.3f} eV')
    print(f'{name}: smallest HOMO-LUMO gap = {c.min_gap*HA:.2f} eV')
    assert abs(small / (third / 24) - 1) < 0.05
    assert abs(power - 3) < 0.2
    assert abs(R - third/24 - fifth/1920) < abs(R - third/24)
    assert abs(frozen_total - frozen_xc) < 1e-4
    assert abs(R) < abs(B + c.eps[1.0])     # better than initial-state level
    data[name] = dict(B=B, R=R, third=third, fifth=fifth, small=small)

m, o = data['metal'], data['oxide']
shift = o['B'] - m['B']
shift_half = -(oxide.eps[0.5] - metal.eps[0.5])
shift_initial = -(oxide.eps[1.0] - metal.eps[1.0])
dR = o['R'] - m['R']
dthird = (o['third'] - m['third']) / 24
dfifth = (o['fifth'] - m['fifth']) / 1920
assert abs((o['small'] - m['small']) - dthird) * HA < 0.02
assert abs(dR) < 0.2 * abs(m['R'])          # most of R cancels in the shift

print(f'shift, total energies = {shift*HA:.3f} eV = {shift*2:.4f} Ry')
print(f'shift, half-occupied levels = {shift_half*HA:.3f} eV'
      f' = {shift_half*2:.4f} Ry')
print(f'shift, initial-state levels = {shift_initial*HA:.3f} eV')
print(f'R(oxide)-R(metal) = {dR*HA:.4f} eV')
print(f'difference of third derivatives/24 = {dthird*HA:.4f} eV')
print(f'difference of fifth derivatives/1920 = {dfifth*HA:.4f} eV')

# --- sizes of neglected effects ---
N = 8
g = np.arange(-N, N + 1)
X, Y, Z = np.meshgrid(g, g, g, indexing='ij')
r = np.sqrt(X**2 + Y**2 + Z**2)
r[N, N, N] = np.inf
face = np.where(abs(g) == N, 0.5, 1.0)
weight = face[:, None, None] * face[None, :, None] * face[None, None, :]
madelung = -np.sum(weight * (-1.0)**(abs(X + Y + Z)) / r)
odd = np.arange(1, 16, 2)
benson = 12*np.pi*np.sum(np.cosh(np.pi/2*np.hypot(odd[:, None], odd))**-2.0)
assert abs(madelung - benson) < 1e-3
bulk_mg_o, eps_inf = 2.1, 3.0               # rough values for MgO
site_bulk = -2 * madelung * COULOMB / bulk_mg_o
site_unit = -(4 / mg_o - 2 / (mg_o + o_h)) * COULOMB
pol_metal = -COULOMB / (2 * edge)
pol_oxide = -(1 - 1/eps_inf) * COULOMB / (2 * (mg_o + o_h))
print(f'rough MgO inputs: Mg-O {bulk_mg_o} A, optical constant {eps_inf}')
print(f'Madelung constant = {madelung:.4f}')
print(f'site term in B, formal charges: crystal {site_bulk:.2f} eV,'
      f' unit {site_unit:.2f} eV')
print(f'crystal minus unit = {site_bulk - site_unit:.2f} eV')
print(f'outer polarization in B: metal {pol_metal:.2f} eV,'
      f' oxide {pol_oxide:.2f} eV')
print(f'polarization effect on shift = {pol_oxide - pol_metal:.2f} eV')
rel_m, rel_o = metal.relativity(), oxide.relativity()
print(f'first-order relativity in B, metal = {rel_m*HA:.2f} eV')
print(f'relativity effect on shift = {(rel_o - rel_m)*HA:.4f} eV')
pbe_m, pbe_o = metal.pbe_change(), oxide.pbe_change()
print(f'PBE minus LDA in B, metal = {pbe_m*HA:.2f} eV')
print(f'PBE minus LDA in shift = {(pbe_o - pbe_m)*HA:.3f} eV')
grid_effect = (oxide.grid_change() - metal.grid_change()) * HA
assert abs(grid_effect) < 0.05
print(f'finer-grid effect on shift = {grid_effect:.4f} eV')
print('all good')
```

It prints:

```
Mg-Mg edge, Mg-O, O-H (A): 3.2 1.8 0.96
Janak, metal n=1/2: dE/dn = -1300.8110 eV, eps = -1300.8117 eV
metal: -integral of eps = 1298.613 eV, E(0)-E(1) = 1298.613 eV
metal: B from total energies = 1298.613 eV
metal: -eps(1/2) = 1300.812 eV
metal: -eps(1) = 1250.682 eV
metal: R = 2.198 eV
metal: third derivative = 43.35 eV, /24 = 1.806 eV
metal: fifth derivative/1920 = 0.304 eV
metal: R(h=1/4)*64 = 1.825 eV
metal: power of h from h=1/2, 1/4 = 3.044
metal: frozen-orbital (xc) part of R = 2.538 eV
metal: relaxation part of R = -0.340 eV
metal: smallest HOMO-LUMO gap = 1.43 eV
oxide: B from total energies = 1301.046 eV
oxide: -eps(1/2) = 1303.244 eV
oxide: -eps(1) = 1250.688 eV
oxide: R = 2.199 eV
oxide: third derivative = 43.22 eV, /24 = 1.801 eV
oxide: fifth derivative/1920 = 0.308 eV
oxide: R(h=1/4)*64 = 1.821 eV
oxide: power of h from h=1/2, 1/4 = 3.043
oxide: frozen-orbital (xc) part of R = 2.549 eV
oxide: relaxation part of R = -0.350 eV
oxide: smallest HOMO-LUMO gap = 3.10 eV
shift, total energies = 2.433 eV = 0.1788 Ry
shift, half-occupied levels = 2.433 eV = 0.1788 Ry
shift, initial-state levels = 0.006 eV
R(oxide)-R(metal) = 0.0001 eV
difference of third derivatives/24 = -0.0052 eV
difference of fifth derivatives/1920 = 0.0036 eV
rough MgO inputs: Mg-O 2.1 A, optical constant 3.0
Madelung constant = 1.7476
site term in B, formal charges: crystal -23.97 eV, unit -21.56 eV
crystal minus unit = -2.40 eV
outer polarization in B: metal -2.25 eV, oxide -1.74 eV
polarization effect on shift = 0.51 eV
first-order relativity in B, metal = 3.25 eV
relativity effect on shift = 0.0003 eV
PBE minus LDA in B, metal = 6.32 eV
PBE minus LDA in shift = 0.051 eV
finer-grid effect on shift = -0.0000 eV
all good
```
